An unrestricted Hartree–Fock (UHF) calculation has converged and $\langle S^2\rangle$ exceeds $M(M+1)$. One must decide whether to use the determinant as it is, to remove the single contaminant $S=M+1$, or to project fully. For a spin-free Hamiltonian the energy is $E=\sum_S w_S E_S$, where $w_S$ is the weight of the spin-$S$ component and $E_S$ its energy, so the decision depends on the whole set $w_S$. The single number $\langle S^2\rangle$ does not fix that set. The overlaps of the corresponding orbitals fix it exactly.

## Assumptions and theorem

Hartree atomic units are used, so $\hbar=1$. $\Phi$ is a normalized determinant of $N_\alpha$ orthonormal spatial orbitals $\varphi^\alpha_p$ with spin $\alpha$ and $N_\beta$ orthonormal orbitals $\varphi^\beta_q$ with spin $\beta$, real or complex. It need not be self-consistent. Take $N_\alpha\ge N_\beta$ (otherwise exchange the spin labels). Then $S_z\Phi=M\Phi$ with $M=(N_\alpha-N_\beta)/2\ge0$. With $\mathcal P_S$ the projector on total spin $S$, $w_S=\langle\Phi|\mathcal P_S|\Phi\rangle$ and $S=M,M+1,\dots$

The matrix $O_{pq}=\langle\varphi^\alpha_p|\varphi^\beta_q\rangle$ has singular values $d_1,\dots,d_{N_\beta}$. Define $\lambda_i=1-d_i^2$, $p_2=\sum_i\lambda_i^2$, and the elementary symmetric polynomials $e_k=\sum_{i_1<\dots<i_k}\lambda_{i_1}\cdots\lambda_{i_k}$ with $e_0=1$. Write $n=S-M$ and $b=2M$, both non-negative integers. $\langle S^4\rangle$ means $\langle (S^2)^2\rangle$, and Var is the variance of the operator $S^2$.

**Theorem.**

(A) $\displaystyle G(x)\equiv\prod_i(1-\lambda_i x)=\sum_S w_S\,Q_n(x)$, with $\displaystyle Q_n(x)=\sum_{k=0}^n(-x)^k\binom nk\binom{n+b+k}{k}$.

(B) $\displaystyle w_S=(2S+1)\int_0^1(1-x)^bQ_nG\,dx=(2S+1)\sum_{k\ge n}(-1)^{k-n}e_k\binom kn\frac{k!\,(n+b)!}{(k+n+b+1)!}$.

(C) $\langle S^2\rangle=M(M+1)+e_1$, $\ \langle S^4\rangle=M^2(M+1)^2+2(M+1)^2e_1+4e_2$, $\ \mathrm{Var}=e_1^2+2(M+1)e_1-2p_2$.

$Q_n(x)$ is the Jacobi polynomial $P_n^{(0,b)}(1-2x)$; no property of it is used that is not proved below.

## Lemma 1: corresponding orbitals

*$\Phi$ equals, up to a phase, a product of $N_\beta$ pairs in mutually orthogonal spaces and $2M$ unpaired $\alpha$ electrons.*

Proof. Let $O=UDV^\dagger$ be the singular value decomposition, and set $a_i=\sum_p\varphi^\alpha_pU_{pi}$, $b_j=\sum_q\varphi^\beta_qV_{qj}$. Both sets are orthonormal, the determinant changes by the phase $\det U\det V$, and $\langle a_i|b_j\rangle=(U^\dagger OV)_{ij}=d_i\delta_{ij}$. The Cauchy–Schwarz inequality gives $d_i\le1$, so $0\le\lambda_i\le1$. The $a_i$ with $i>N_\beta$ are orthogonal to all $b_j$; they span a space $V_0$. For $i\ne j$ the overlaps $\langle a_i|a_j\rangle$, $\langle b_i|b_j\rangle$, $\langle a_i|b_j\rangle$ all vanish, so the spaces $V_i=\mathrm{span}(a_i,b_i)$ are orthogonal to each other and to $V_0$. The vector $b_i-d_ia_i$ is orthogonal to $a_i$ and has squared norm $1-2d_i^2+d_i^2=\lambda_i$, so $b_i=d_ia_i+\sqrt{\lambda_i}\,c_i$ with $c_i\in V_i$ a unit vector orthogonal to $a_i$ when $\lambda_i>0$. When $\lambda_i=0$, $b_i=a_i$ and no $c_i$ is defined; every term below that would contain it carries the factor $\sqrt{\lambda_i}=0$ and is omitted. Thus
$$\Phi=\prod_{i\le N_\beta}\Pi_i\;\Upsilon\,|0\rangle,\qquad \Pi_i=a_{i\alpha}^\dagger b_{i\beta}^\dagger,\qquad \Upsilon=\prod_{i>N_\beta}a^\dagger_{i\alpha}.\quad\blacksquare$$

The $d_i$ are singular values. The diagonal elements $O_{ii}$ between canonical orbitals are different numbers, which change under rotations that leave $\Phi$ unchanged.

## Lemma 2: norms of the raised states

*$\|S_+^k\Phi\|^2=(k!)^2e_k$.*

Proof. For any spatial orbital $f$, $[S_+,f^\dagger_\beta]=f^\dagger_\alpha$ and $[S_+,f^\dagger_\alpha]=0$, and $S_+|0\rangle=0$. Hence $[S_+,\Upsilon]=0$ and
$$[S_+,\Pi_i]=a^\dagger_{i\alpha}b^\dagger_{i\alpha}=a^\dagger_{i\alpha}\left(d_ia^\dagger_{i\alpha}+\sqrt{\lambda_i}\,c^\dagger_{i\alpha}\right)=\sqrt{\lambda_i}\,\tau_i,\qquad \tau_i=a^\dagger_{i\alpha}c^\dagger_{i\alpha},$$
because $(a^\dagger_{i\alpha})^2=0$. Also $[S_+,\tau_i]=0$, so no pair is raised twice. A commutator obeys the product rule, so each application of $S_+$ turns one remaining $\Pi_i$ into $\sqrt{\lambda_i}\tau_i$, without a sign. A given set $I$ of $k$ pairs is reached in $k!$ orders:
$$S_+^k\Phi=k!\sum_{|I|=k}\Big(\prod_{i\in I}\sqrt{\lambda_i}\Big)\Phi_I ,$$
where $\Phi_I$ has $\tau_i$ in place of $\Pi_i$ for $i\in I$. Each $\Phi_I$ is a determinant of orthonormal spin orbitals and has unit norm. If $i\in I$ and $i\notin J$, the spin orbital $c_i\alpha$ of $\Phi_I$ is orthogonal to every spin orbital of $\Phi_J$, so the overlap determinant has a zero row and $\langle\Phi_I|\Phi_J\rangle=0$. The squared norm is $(k!)^2\sum_I\prod_{i\in I}\lambda_i$. $\blacksquare$

## Lemma 3: the same norm for a spin eigenstate

*For a normalized state of spin $S$ and projection $M$, $\|S_+^k|SM\rangle\|^2=(k!)^2\binom nk\binom{n+b+k}k$.*

Proof. From $S_-S_+=S^2-S_z(S_z+1)$, raising a state of projection $m$ multiplies its squared norm by $S(S+1)-m(m+1)=(S-m)(S+m+1)$. For $m=M+j$, $j=0,\dots,k-1$, and with $S+M=n+b$,
$$\prod_{j=0}^{k-1}(n-j)(n+b+j+1)=\frac{n!}{(n-k)!}\,\frac{(n+b+k)!}{(n+b)!},$$
which is zero for $k>n$. Each quotient is $k!$ times a binomial coefficient. $\blacksquare$

## Proof of (A)

$S_+$ commutes with $S^2$, so the components $S_+^k\mathcal P_S\Phi$ are orthogonal for different $S$ and their squared norms add. Lemmas 2 and 3 give
$$e_k=\sum_Sw_S\binom nk\binom{n+b+k}{k}.\tag{1}$$
Multiply by $(-x)^k$ and sum over $k$. The left side is $\sum_k(-x)^ke_k=\prod_i(1-\lambda_ix)$ by the definition of $e_k$; the right side is $\sum_Sw_SQ_n$. $\blacksquare$

*Remark 1 (highest spin).* Let $K$ be the number of nonzero $\lambda_i$. Then $e_{K+1}=0$, and since all terms of (1) are non-negative, $w_S=0$ for $n>K$. For $k=K$ only $n=K$ survives, so $w_{M+K}=e_K/\binom{2K+b}{K}>0$. The highest spin present is exactly $M+K$.

## Lemma 4: orthogonality of the $Q_n$

*(a) $(1-x)^bQ_n=\frac1{n!}\frac{d^n}{dx^n}\left[x^n(1-x)^{n+b}\right]$.
(b) $I_{nk}\equiv\int_0^1(1-x)^bx^kQ_n\,dx=(-1)^n\binom kn\frac{k!\,(n+b)!}{(k+n+b+1)!}$.
(c) $\int_0^1(1-x)^bQ_nQ_m\,dx=\delta_{nm}/(2n+b+1)$.*

Proof. (a) In the Leibniz rule let $j$ derivatives fall on the second factor. Then $\frac{d^{n-j}}{dx^{n-j}}x^n=\frac{n!}{j!}x^j$ and $\frac{d^j}{dx^j}(1-x)^{n+b}=(-1)^j\frac{(n+b)!}{(n+b-j)!}(1-x)^{n+b-j}$, so the right side is
$$(1-x)^b\sum_j\binom nj\binom{n+b}j(-x)^j(1-x)^{n-j}.$$
Expanding $(1-x)^{n-j}$, the coefficient of $(-x)^k$ in the sum is $\sum_j\binom nj\binom{n-j}{k-j}\binom{n+b}j$. Writing out factorials shows $\binom nj\binom{n-j}{k-j}=\binom nk\binom k{k-j}$, both being $n!/[j!\,(k-j)!\,(n-k)!]$. The remaining sum $\sum_j\binom k{k-j}\binom{n+b}j$ is the coefficient of $y^k$ in $(1+y)^k(1+y)^{n+b}$, namely $\binom{n+b+k}k$.

(b) Insert (a) and integrate by parts $n$ times. The boundary terms contain derivatives of $x^n(1-x)^{n+b}$ of order at most $n-1$, which vanish at $0$ and $1$. Each integration gives $-1$, and $\frac1{n!}\frac{d^n}{dx^n}x^k=\binom knx^{k-n}$. Hence $I_{nk}=(-1)^n\binom kn\int_0^1x^k(1-x)^{n+b}dx$. Integrating by parts $k$ more times, with $r=n+b$, gives $\int_0^1x^k(1-x)^rdx=\frac{k!}{(r+1)\cdots(r+k)}\int_0^1(1-x)^{r+k}dx=\frac{k!\,r!}{(k+r+1)!}$.

(c) $I_{nk}=0$ for $k<n$, so $Q_n$ is orthogonal to every polynomial of lower degree, which settles $m\neq n$. For $m=n$ only the leading term $(-1)^n\binom{2n+b}nx^n$ contributes:
$$(-1)^n\frac{(2n+b)!}{n!\,(n+b)!}\cdot(-1)^n\frac{n!\,(n+b)!}{(2n+b+1)!}=\frac1{2n+b+1}.\quad\blacksquare$$

## Proof of (B)

Since $2n+b+1=2S+1$, multiplying (A) by $(1-x)^bQ_n$ and integrating gives the integral form by (c). Inserting $G=\sum_k(-1)^ke_kx^k$ gives $w_S=(2S+1)\sum_k(-1)^ke_kI_{nk}$, and (b) with $(-1)^{k+n}=(-1)^{k-n}$ gives the sum. $\blacksquare$

*Remark 2 (meaning of $G$).* For one spin $\tfrac12$ in the basis $(\alpha,\beta)$, with $\gamma=\cos\frac\theta2$, $\sigma=\sin\frac\theta2$, $t=\sigma/\gamma$ and $0\le\theta<\pi$,
$$\begin{pmatrix}1&0\\t&1\end{pmatrix}\begin{pmatrix}\gamma&0\\0&1/\gamma\end{pmatrix}\begin{pmatrix}1&-t\\0&1\end{pmatrix}=\begin{pmatrix}\gamma&-\sigma\\ \sigma&\gamma\end{pmatrix}=e^{-i\theta s_y},$$
where the last element is $-t\sigma+1/\gamma=(1-\sigma^2)/\gamma=\gamma$. The three factors are $e^{ts_-}$, $\gamma^{2s_z}$, $e^{-ts_+}$. Exponentials of sums of one-electron operators act as products over electrons, so $e^{-i\theta S_y}=e^{tS_-}\gamma^{2S_z}e^{-tS_+}$. In the expectation value only equal powers of $S_-$ and $S_+$ meet, and $S_+^k\Phi$ has projection $M+k$:
$$\langle\Phi|e^{-i\theta S_y}|\Phi\rangle=\sum_k\frac{t^k(-t)^k}{(k!)^2}\gamma^{2M+2k}\|S_+^k\Phi\|^2=\gamma^{2M}G(\sigma^2).$$
The same sum with Lemma 3 gives the Wigner function $d^S_{MM}(\theta)=\gamma^{2M}Q_n(\sigma^2)$. With $x=\sigma^2=(1-\cos\theta)/2$, $dx=\frac12\sin\theta\,d\theta$ and $(1-x)^b=\gamma^{2M}\gamma^{2M}$, statement (B) reads
$$w_S=\frac{2S+1}2\int_0^\pi\sin\theta\;d^S_{MM}(\theta)\,\langle\Phi|e^{-i\theta S_y}|\Phi\rangle\,d\theta ,\tag{2}$$
the spin projection integral, here evaluated in closed form.

## Proof of (C)

Let $A=M(M+1)$ and $Y=S^2-A$. By Lemma 3, $S_-^kS_+^k$ acts on projection $M$ as $\prod_{j<k}[S^2-(M+j)(M+j+1)]$. For $k=1$, Lemma 2 gives $\langle Y\rangle=e_1$. For $k=2$ the second factor is $Y-2(M+1)$, since $(M+1)(M+2)-M(M+1)=2(M+1)$, so
$$\langle Y[Y-2(M+1)]\rangle=4e_2,\qquad\langle Y^2\rangle=4e_2+2(M+1)e_1.\tag{3}$$
Then $\langle S^4\rangle=A^2+2Ae_1+\langle Y^2\rangle$, and $2M(M+1)+2(M+1)=2(M+1)^2$. The variance is unchanged by the shift $A$: $\mathrm{Var}=4e_2+2(M+1)e_1-e_1^2$. Squaring $\sum_i\lambda_i$ gives $e_1^2=p_2+2e_2$, so $4e_2=2e_1^2-2p_2$. $\blacksquare$

*Remark 3 (no decomposition needed).* The $N_\beta\times N_\beta$ matrix $L=1-O^\dagger O$ has eigenvalues $\lambda_i$, so $e_1=\operatorname{tr}L$ and $p_2=\operatorname{tr}L^2$. Using $1-OO^\dagger$, of dimension $N_\alpha$, is an error: it adds $2M$ spurious eigenvalues equal to 1.

*Remark 4 (bound).* As $\lambda_i^2\le\lambda_i$, $p_2\le e_1$ and $\mathrm{Var}\ge e_1^2+2Me_1$. The variance vanishes only if all $\lambda_i=0$, and then $S=M$. A determinant of this kind is never a pure state with $S>M$.

*Remark 5 (the decision).* For $k=1$, (1) reads $e_1=\sum_Sw_S\,n(n+b+1)\ge(2M+2)\,w_{M+1}$. The two-state estimate $w_{M+1}\approx e_1/(2M+2)$, obtained by keeping only $n=0,1$ in this sum, is therefore an upper bound; it is the $k=1$ term of (B), because $(b+3)(b+1)!/(b+3)!=1/(b+2)$. For $k=2$, the coefficient $\binom n2\binom{n+b+2}2$ grows with $n$ and equals $(b+3)(b+4)/2$ at $n=2$, so
$$\sum_{S\ge M+2}w_S\le\frac{2e_2}{(2M+3)(2M+4)}.\tag{4}$$
The two-state picture is exact if and only if $e_2=0$, that is, at most one pair is broken. The quantity to inspect is $e_2=(e_1^2-p_2)/2$.

*Remark 6 (fragments).* For distant fragments $F$, $H$ with parallel excess spins, the $\lambda_i$ are pooled and $M=M_F+M_H$. Inserting $e_1=e_1^F+e_1^H$ in (C) gives $\mathrm{Var}=\mathrm{Var}_F+\mathrm{Var}_H+2e_1^Fe_1^H+2M_He_1^F+2M_Fe_1^H$. The variance is not additive, because $S^2$ contains $2\mathbf S_F\cdot\mathbf S_H$ at any distance. With antiparallel excess spins the unpaired electrons form further pairs with $\lambda=1$.

## Lemma 5: a recursion with positive terms

*Start from $w_M=1$ and, for each pair, with $p_i=\lambda_i/2$, replace $w_{S'}$ by $(1-p_i)w_{S'}+p_i\sum_Sw_ST(S\to S')$, where*
$$T_+=\frac{(S+1)^2-M^2}{(S+1)(2S+1)},\qquad T_0=\frac{M^2}{S(S+1)},\qquad T_-=\frac{S^2-M^2}{S(2S+1)}$$
*for $S'=S+1,S,S-1$, and $T_+=1$ at $S=0$. The result is $w_S$.*

Proof. The total spin is the sum of commuting spin operators of the electrons in $V_0,V_1,\dots$ The state $\Upsilon|0\rangle$ has projection $M$ and is killed by $S_+$, so it has spin $M$. The pair $\Pi_i|0\rangle$ has two electrons and projection 0, so it is a singlet plus a triplet. Raising kills the singlet and multiplies the squared norm of the triplet by 2, and Lemma 2 gives the total as $\lambda_i$; the triplet probability is $\lambda_i/2$. Let $\mathbf S$ be the spin accumulated so far, $\mathbf s$ that of the new pair and $\mathbf J=\mathbf S+\mathbf s$. Both $S^2$ and $s^2$ commute with $J^2$, so components with different $S$ or $s$ stay orthogonal after projection on $J$, and probabilities add. A singlet leaves $J=S$. For $|SM\rangle|10\rangle$ use $J^2=S^2+s^2+2S_zs_z+S_+s_-+S_-s_+$ and $X=S(S+1)$. The diagonal part of $J^2-X$ is 2. The last two terms give orthogonal states of squared norms $2[X-M(M+1)]$ and $2[X-M(M-1)]$, with sum $4(X-M^2)$. On $J=S+1,S,S-1$ the operator $J^2-X$ equals $2(S+1),\,0,\,-2S$. Its mean divided by 2 and its mean square divided by 4 give
$$(S+1)T_+-ST_-=1,\qquad(S+1)^2T_++S^2T_-=1+X-M^2 .$$
Adding $S$ times the first to the second gives $(S+1)(2S+1)T_+=(S+1)^2-M^2$. Subtracting $(S+1)$ times the first gives $S(2S+1)T_-=S^2-M^2$. Over the denominator $S(S+1)(2S+1)$ the numerator of $T_++T_-$ is $S(S+1)(2S+1)-(2S+1)M^2$, so $T_0=1-T_+-T_-=M^2/[S(S+1)]$. $\blacksquare$

This matches (A): $1-\lambda x=(1-p)+p\cos\theta$, singlet and triplet rotation overlaps weighted by their probabilities.

## Conditions of failure

The theorem needs a single determinant that is an eigenstate of $S_z$. For a generalized (non-collinear) determinant Lemma 1 has no meaning and $M$ is undefined. Fractional occupations describe no single determinant. For an unrestricted Kohn–Sham determinant the formulas hold, but describe the non-interacting reference. With spin–orbit coupling an optimized determinant is in general non-collinear; for a determinant that still has the assumed form the $w_S$ remain correct, but $E=\sum_Sw_SE_S$ acquires cross terms.

## Numerical checks

Statements (B), (C) and Lemmas 2 and 5 were confirmed by diagonalizing $S^2$ in the full determinant space for random complex determinants with $(N_\alpha,N_\beta)=(3,3),(3,2),(4,2)$ in six orbitals and $(4,3)$ in seven. Lemma 4 was confirmed symbolically, and $T$ against squared Clebsch–Gordan coefficients, for $b\le3$, $n\le4$.

## Example 1: equal $\langle S^2\rangle$, different weights

For $M=0$ and two pairs, (B) gives $w_0=1-e_1/2+e_2/3$, $w_1=3\left[\frac{e_1}{3!}-\frac{2\cdot2\,e_2}{4!}\right]=e_1/2-e_2/2$ and $w_2=5\cdot\frac{2\cdot2}{5!}e_2=e_2/6$.

Choose $d=(0.6,0.8)$. Then $\lambda=(0.64,0.36)$, $e_1=1$, $e_2=0.2304$, $p_2=0.4096+0.1296=0.5392$, and
$$w_0=1-0.5+0.0768=0.5768,\quad w_1=0.5-0.1152=0.3848,\quad w_2=0.0384 .$$
By Lemma 5, $p=(0.32,0.18)$: the first pair gives $(0.68,0.32)$, and with $T_-=\frac13$, $T_+=\frac23$ at $S=1$ the second gives $w_0=0.82\cdot0.68+0.18\cdot0.32/3=0.5768$. From (C), $\langle S^2\rangle=1$, $\langle S^4\rangle=2+0.9216=2.9216$ and $\mathrm{Var}=1+2-1.0784=1.9216$.

Choose instead $d=(0,1)$: $e_1=1$, $e_2=0$, $w=(0.5,0.5,0)$, $\langle S^4\rangle=2$, $\mathrm{Var}=1$. The two determinants share $\langle S^2\rangle=1$.

## Example 2: Fe$^{2+}$, $3d^6$

Three UHF determinants were converged in the def2-SVP basis with occupations fixed by $D_{2h}$ symmetry and $d_{xy}$ doubly occupied: the high-spin one ($M=2$), one with the $d_{xz}$ spin flipped ($M=1$), and one with $d_{xz}$ and $d_{yz}$ flipped ($M=0$). They are stationary under that constraint, and their Mulliken $d$ populations are $6.0000$, $6.0003$ and $6.0002$. The energies are listed only to identify the SCF solutions; their digits do not reflect the accuracy of the model. Only spin is analysed; the flipped determinants are not pure in orbital angular momentum either.

| | $M=2$ | $M=1$ | $M=0$ |
|---|---|---|---|
| $N_\alpha,N_\beta$ | 14, 10 | 13, 11 | 12, 12 |
| $E$ / $E_h$ | −1261.476930 | −1261.384056 | −1261.361940 |
| $e_1$ | 0.0026375 | 1.0032712 | 2.0041524 |
| $e_2$ | 0.0000017 | 0.0032749 | 1.0083106 |
| $p_2$ | 0.0000036 | 1.0000032 | 2.0000057 |
| $w_M$ | 0.9995605 | 0.7495095 | 0.3329875 |
| $w_{M+1}$ | 0.0004394 | 0.2502724 | 0.4997924 |
| $w_{M+2}$ | 0.0000001 | 0.0002180 | 0.1670124 |

The weights agree to $4.3\times10^{-14}$ or better with (2), evaluated by 40-point Gauss–Legendre quadrature in $\cos\theta$ using the full $N\times N$ overlap determinant. Weights smaller than that, such as $w_6=5.3\times10^{-17}$ for $M=2$, lie beyond this check.

**$M=2$.** The largest $\lambda_i$ are $0.001812$, $0.000363$, $0.000363$: spin polarization only. $\langle S^2\rangle=6.002637$, $\langle S^4\rangle=36+18(0.0026375)+4(0.0000017)=36.04748$, and $\mathrm{Var}=0.0000070+0.015825-0.0000072=0.015825$. The estimate $e_1/6=0.0004396$ is close to $w_3=0.0004394$. The standard deviation $0.1258$ is far larger than $e_1$: for $e_1\ll1$, since $0\le p_2\le e_1^2$ makes $|e_1^2-2p_2|\le e_1^2$, $\mathrm{Var}\approx2(M+1)e_1$, so the deviation scales as $\sqrt{e_1}$ and does not signal heavy contamination. The determinant is a quintet to better than 99.9%.

**$M=1$.** One $d_i$ is zero, because the flipped $d_{xz}$ orbital has no occupied $\alpha$ orbital of its symmetry; the next $\lambda$ is $0.001383$, and $e_3=3.7395\times10^{-6}$. With $b=2$, (B) gives
$$w_1=1-\tfrac{e_1}4+\tfrac{e_2}{10}-\tfrac{e_3}{20}+\dots=1-0.2508178+0.0003275-0.0000002=0.7495095,$$
$$w_2=\tfrac{e_1}4-\tfrac{e_2}6+\tfrac{3e_3}{28}-\dots=0.2508178-0.0005458+0.0000004=0.2502724 .$$
$\langle S^4\rangle=4+8.0261696+0.0130996=12.039269$ and $\mathrm{Var}=1.0065531+4.0130848-2.0000064=3.01963$. One ideal pair with $\lambda=1$ gives $w=(0.75,0.25)$ and moments $3,12,3$. The bound (4) is $2(0.0032749)/30=0.000218$, essentially saturated by $w_3$. Applying the annihilator $S^2-6$ multiplies each weight by $[S(S+1)-6]^2$: $16(0.7495)=11.99$ for the triplet against $36(0.000218)=0.0078$ for $S=3$. Removing one contaminant suffices.

**$M=0$.** Two $d_i$ vanish; $e_3=0.0041640$, $e_4=5.778\times10^{-6}$. Here
$$w_0=1-\tfrac{e_1}2+\tfrac{e_2}3-\tfrac{e_3}4+\tfrac{e_4}5-\dots=1-1.0020762+0.3361035-0.0010410+0.0000012=0.3329875 .$$
$\langle S^4\rangle=2e_1+4e_2=4.0083048+4.0332424=8.041547$ and $\mathrm{Var}=8.041547-4.016627=4.024920$, near the ideal $w=(\frac13,\frac12,\frac16)$ with moments $2,8,4$. The two-state estimate is $e_1/2=1.0020762$, a probability above 1, against the true $w_1=0.4997924$. Reading $\langle S^2\rangle=2.004$ as "a triplet" is equally wrong, since the standard deviation is $2.006$. The annihilator $S^2-2$ removes $S=1$ but leaves $4(0.3330)=1.332$ for the singlet, $16(0.1670)=2.672$ for the quintet and $100(2.0762\times10^{-4})=0.021$ for $S=3$. The quintet fraction rises from $0.167$ to $2.672/4.025=0.66$. For the singlet the quintet must be removed as well. The product $(S^2-2)(S^2-6)$ leaves $144(0.3330)=47.95$ for the singlet against $3600(2.0762\times10^{-4})=0.75$ for $S=3$, about 1.5%, which the full projection removes.

## Example 3: many broken pairs and round-off

For $K$ pairs with $\lambda=1$ and $M=0$, $e_k=\binom Kk$ and $G=(1-x)^K$. Then $w_0=\int_0^1(1-x)^Kdx=1/(K+1)$, $\langle S^2\rangle=K$, $\langle S^4\rangle=2K+2K(K-1)=2K^2$ and $\mathrm{Var}=K^2$: the spread of $S^2$ equals its mean. The state is a spin $K/2$ pointing up coupled to a spin $K/2$ pointing down, so $w_S$ is a squared Clebsch–Gordan coefficient. For $K=40$ the moments are $40$, $3200$, $1600$, $w_0=1/41=0.024390$, and the largest weight is $w_4=0.134644$. In exact rational arithmetic (B) reproduces all 41 coefficients. In double precision its alternating terms, which carry the large $\binom{40}k$, cancel and leave a maximum error of $2.8\times10^{-6}$, while the recursion of Lemma 5, having no subtractions between weights, errs by $5.6\times10^{-17}$. With many strongly broken pairs the recursion is the form to evaluate.

## What the check program prints

The Python program itself is not reproduced here. It printed:

```
All spin quantities in units of hbar^2 or hbar^4 (hbar = 1)
(i) M=0 d=0.6,0.8: lam=0.6400 0.3600; e1,e2=1.0000 0.2304; p2=0.5392
    w_0,w_1,w_2 = 0.5768 0.3848 0.0384
    <S^2>,<S^4>,Var = 1.0000 2.9216 1.9216
(i) M=0 d=0.0,1.0: lam=1.0000 0.0000; e1,e2=1.0000 0.0000; p2=1.0000
    w_0,w_1,w_2 = 0.5000 0.5000 0.0000
    <S^2>,<S^4>,Var = 1.0000 2.0000 1.0000
(ii) Fe2+ 3d6, UHF/def2-SVP, D2h occupations fixed, dxy doubly occupied
 M=2: Na=14 Nb=10 E=-1261.476930 Eh, d population=6.0000
  5 smallest d_i = 0.999094 0.999818 0.999818 0.999962 0.999988
  5 largest lam_i = 0.001812 0.000363 0.000363 0.000076 0.000023; sum of rest = 0.000000
  e1,e2 = 0.0026375 0.0000017; e3=3.8718e-10 e4=2.627e-14; p2=0.0000036
  w_S, S=2..4: 0.9995605 0.0004394 0.0000001
  w_5=3.2262e-12 w_6=5.307e-17; sum w = 1.0000000000
  <S^2>,<S^4>,Var = 6.002637 36.047481 0.015825; sqrt(Var)=0.125796
  two-state estimate e1/(2M+2) = 0.0004396
  ideal, 0 pairs with lam=1: w = 1.0000; moments = 6.0000 36.0000 0.0000
  max |w - w(quadrature)| = 4.2e-14
 M=1: Na=13 Nb=11 E=-1261.384056 Eh, d population=6.0003
  5 smallest d_i = 0.000000 0.999308 0.999522 0.999752 0.999808
  5 largest lam_i = 1.000000 0.001383 0.000956 0.000497 0.000385; sum of rest = 0.000050
  e1,e2 = 1.0032712 0.0032749; e3=3.7395e-06 e4=1.793e-09; p2=1.0000032
  w_S, S=1..3: 0.7495095 0.2502724 0.0002180
  w_4=6.6725e-08 w_5=8.534e-12; sum w = 1.0000000000
  <S^2>,<S^4>,Var = 3.003271 12.039269 3.019631; sqrt(Var)=1.737709
  two-state estimate e1/(2M+2) = 0.2508178
  ideal, 1 pairs with lam=1: w = 0.7500 0.2500; moments = 3.0000 12.0000 3.0000
  max |w - w(quadrature)| = 4.3e-14
 M=0: Na=12 Nb=12 E=-1261.361940 Eh, d population=6.0002
  5 smallest d_i = 0.000000 0.000000 0.999258 0.999339 0.999339
  5 largest lam_i = 1.000000 1.000000 0.001484 0.001322 0.001322; sum of rest = 0.000025
  e1,e2 = 2.0041524 1.0083106; e3=4.1640e-03 e4=5.778e-06; p2=2.0000057
  w_S, S=0..2: 0.3329875 0.4997924 0.1670124
  w_3=2.0762e-04 w_4=8.245e-08; sum w = 1.0000000000
  <S^2>,<S^4>,Var = 2.004152 8.041547 4.024920; sqrt(Var)=2.006220
  two-state estimate e1/(2M+2) = 1.0020762
  ideal, 2 pairs with lam=1: w = 0.3333 0.5000 0.1667; moments = 2.0000 8.0000 4.0000
  max |w - w(quadrature)| = 4.3e-14
(iii) 40 pairs lam=1, M=0: <S^2>,<S^4>,Var = 40.0 3200.0 1600.0
  w_0=0.024390; largest weight w_4=0.134644
  double-precision max error: alternating sum 2.8e-06, recursion 5.6e-17
ALL CHECKS PASSED
```
